# Why current can drive runaway vibrations: the atomic waterwheel: a program that tests the result

```python
"""Atomic waterwheel on a tight-binding chain (Hartree atomic units, hbar = 1).

Result under test: two identical atoms, d sites apart in a current-carrying
chain, have the force gradients
    dF1/dx2 = -2 eta0 I(kL),   dF2/dx1 = -2 eta0 I(kR),
    eta0 = 4 alpha^2/(pi t^2),
    I(k) = t [sin((2d-1)k)/(2d-1) - sin((2d+1)k)/(2d+1)],
and the friction matrix eta0 [[1, cos(2 kL d)], [cos(2 kR d), 1]].
Vibrations run away if I(kL) I(kR) < 0 and the gain beats the friction.

Symbols: hopping -t + alpha (x[n+1]-x[n]); band E = -2 t cos k;
kL, kR = Fermi wavenumbers of electrons incident from the left and right;
atom 1 is the left atom; K = total local stiffness; spin factor 2.
"""
import numpy as np
from scipy import constants as const
from scipy.fft import fft, ifft
from scipy.optimize import brentq

t, alpha = 0.1, 0.02
eta0 = 4 * alpha**2 / (np.pi * t**2)


def friedel(k, d):
    return t * (np.sin((2*d - 1)*k)/(2*d - 1) - np.sin((2*d + 1)*k)/(2*d + 1))


def wavenumber(energy):
    return np.arccos(-energy / (2 * t))


def force_operators(d):
    """dH/dx for the two atoms, on the d+3 sites that contain their bonds."""
    ops = np.zeros((2, d + 3, d + 3))
    for op, p in zip(ops, (1, d + 1)):
        op[p-1, p] = op[p, p-1] = alpha
        op[p, p+1] = op[p+1, p] = -alpha
    return ops


def green(energy, d, x=(0.0, 0.0), onsite=0.0):
    """Retarded Green functions of the region joined to two infinite leads."""
    n = d + 3
    h = -t * (np.eye(n, k=1) + np.eye(n, k=-1)) + np.diag(onsite*np.ones(n))
    h = h + np.tensordot(np.array(x), force_operators(d), axes=1)
    a = energy[:, None, None] * np.eye(n) - h + 0j
    minus_self_energy = t * np.exp(1j * wavenumber(energy))
    a[:, 0, 0] += minus_self_energy
    a[:, -1, -1] += minus_self_energy
    return np.linalg.inv(a)


def spectral(energy, g, lead):
    gamma = 2 * t * np.sin(wavenumber(energy))
    column = g[:, :, lead]
    return gamma[:, None, None] * column[:, :, None] * column[:, None, :].conj()


def energy_grid(k_low, k_high, n=160):
    """Gauss nodes in k, returned as energies and energy weights."""
    u, w = np.polynomial.legendre.leggauss(n)
    k = 0.5 * (k_high - k_low) * u + 0.5 * (k_high + k_low)
    return -2*t*np.cos(k), 0.5*(k_high - k_low) * w * 2*t*np.sin(k)


def forces(x, d, kR, kL, onsite=0.0):
    """Steady-state Ehrenfest forces from the density matrix, kL >= kR."""
    e, w = energy_grid(0.0, kR)
    g = green(e, d, x, onsite)
    filled = spectral(e, g, 0) + spectral(e, g, -1)
    rho = np.tensordot(w, filled, axes=1) / (2*np.pi)
    e, w = energy_grid(kR, kL)
    g = green(e, d, x, onsite)
    rho = rho + np.tensordot(w, spectral(e, g, 0), axes=1) / (2*np.pi)
    return np.array([-2*np.trace(m @ rho).real for m in force_operators(d)])


def force_gradients(d, kR, kL, onsite=0.0, step=0.01):
    """Matrix dF_i/dx_j by central differences."""
    columns = []
    for shift in step * np.eye(2):
        columns.append((forces(shift, d, kR, kL, onsite)
                        - forces(-shift, d, kR, kL, onsite)) / (2*step))
    return np.array(columns).T


def predicted_gradients(d, kR, kL):
    local = eta0 * t * (np.sin(kL) + np.sin(kR))
    return np.array([[local, -2*eta0*friedel(kL, d)],
                     [-2*eta0*friedel(kR, d), local]])


def predicted_friction(d, kR, kL):
    return eta0 * np.array([[1, np.cos(2*kL*d)], [np.cos(2*kR*d), 1]])


def linear_motion(d, kR, kL, mass, K, detuning=0.0):
    """Generator of (x1, x2, v1, v2); local stiffnesses K +/- detuning."""
    stiffness = np.diag([K + detuning, K - detuning])
    coupling = predicted_gradients(d, kR, kL)
    np.fill_diagonal(coupling, 0.0)
    return np.block([[np.zeros((2, 2)), np.eye(2)],
                     [(coupling - stiffness)/mass,
                      -predicted_friction(d, kR, kL)/mass]])


def growth(*args, **kwargs):
    return np.linalg.eigvals(linear_motion(*args, **kwargs)).real.max()


# ---- worked example: mean level at a node of the Friedel coupling ----
d, mass, omega, bias = 10, 20000.0, 0.001, 0.02
K = mass * omega**2
k_node = brentq(friedel, 0.9, 1.1, args=(d,))
e_node = -2 * t * np.cos(k_node)


def window(mean_energy, v):
    return wavenumber(mean_energy - v/2), wavenumber(mean_energy + v/2)


kR, kL = window(e_node, bias)

# Force gradients from the steady state, for several spacings and fillings.
for case in ((2, 0.8, 1.5), (3, 0.7, 1.2), (d, kR, kL)):
    measured = force_gradients(*case)
    expected = predicted_gradients(*case)
    assert np.max(abs(measured - expected)) < 2e-3 * np.max(abs(expected))
    off = [0, 1], [1, 0]
    assert np.allclose(measured[off], expected[off], rtol=5e-3, atol=1e-6)
numerical = force_gradients(d, kR, kL)

# At half filling with symmetric bias the curl vanishes.
half = force_gradients(3, np.pi - 1.8, 1.8)
assert abs(half[0, 1] - half[1, 0]) < 1e-3 * abs(half[0, 1])

# General curl formula on a disordered chain, where no closed form exists.
onsite = 0.03 * np.random.default_rng(4).uniform(-1, 1, 7)
disordered = force_gradients(4, 0.9, 1.4, onsite)
curl_difference = disordered[0, 1] - disordered[1, 0]
e, w = energy_grid(0.9, 1.4)
g = green(e, 4, onsite=onsite)
m1, m2 = force_operators(4)
product = m1 @ spectral(e, g, 0) @ m2 @ spectral(e, g, -1)
curl_trace = 2/np.pi * np.sum(w*np.trace(product, axis1=1, axis2=2).imag)
assert abs(curl_trace) > 1e-6
assert abs(curl_difference - curl_trace) < 5e-3 * abs(curl_trace)

# Friction: golden rule at the lower Fermi level, plus the retarded response
# of the extra left-incident electrons at a small finite frequency.
ops = force_operators(d)
e_low = np.array([-2 * t * np.cos(kR)])
g = green(e_low, d)
a_low = (spectral(e_low, g, 0) + spectral(e_low, g, -1))[0]
e, w = energy_grid(kR, kL)
small = 1e-4
a_left = spectral(e, green(e, d), 0)
g_up = green(e + small, d)
g_down = green(e - small, d).conj().transpose(0, 2, 1)
friction = np.zeros((2, 2))
for i in range(2):
    for j in range(2):
        friction[i, j] = np.trace(ops[i]@a_low@ops[j]@a_low).real/(2*np.pi)
        kernel = ops[i]@g_up@ops[j]@a_left + ops[i]@a_left@ops[j]@g_down
        response = -np.sum(w*np.trace(kernel, axis1=1, axis2=2))/np.pi
        friction[i, j] += response.imag / small
assert np.max(abs(friction - predicted_friction(d, kR, kL))) < 5e-3 * eta0

# Work of the steady-state forces round a circular orbit, x1 leading x2.
radius, points = 0.05, 24
work = 0.0
for angle in 2*np.pi*np.arange(points)/points:
    position = radius*np.array([np.cos(angle), np.sin(angle)])
    tangent = radius*np.array([-np.sin(angle), np.cos(angle)])
    work += forces(position, d, kR, kL) @ tangent * 2*np.pi/points
curl = 2*eta0*(friedel(kL, d) - friedel(kR, d))
assert abs(work - curl*np.pi*radius**2) < 0.02 * abs(work)
friction_loss = 2*np.pi*omega*eta0*radius**2

# Growth, phase lag, permitted detuning and threshold bias, all from the
# low-frequency linear equations. Here root is the detuning limit without
# friction; with this friction matrix, growth survives somewhat beyond it.
rate = growth(d, kR, kL, mass, K)
root = 2*eta0*np.sqrt(-friedel(kL, d)*friedel(kR, d))
rate_formula = root/(2*mass*omega) - eta0/(2*mass)
assert rate > 0 and abs(rate - rate_formula) < 0.02*rate
values, vectors = np.linalg.eig(linear_motion(d, kR, kL, mass, K))
pick = np.argmax(np.where(values.imag < 0, values.real, -np.inf))
lag = np.degrees(np.angle(vectors[1, pick]/vectors[0, pick]))
assert abs(lag - 90) < 10
assert growth(d, kR, kL, mass, K, detuning=0.5*root) > 0
assert growth(d, kR, kL, mass, K, detuning=2.0*root) < 0
threshold = brentq(lambda v: growth(d, *window(e_node, v), mass, K),
                   0.2*omega, 5*omega)
assert abs(threshold/omega - 1) < 0.02

# Nonzero curl without runaway: both couplings have the same sign.
bias_stable = 0.005
e_stable = -2*t*np.cos(k_node + np.pi/(8*d))
kRs, kLs = window(e_stable, bias_stable)
stable_gradients = force_gradients(d, kRs, kLs)
curl_stable = stable_gradients[1, 0] - stable_gradients[0, 1]
rate_stable = growth(d, kRs, kLs, mass, K)
assert stable_gradients[0, 1]*stable_gradients[1, 0] > 0
assert abs(curl_stable) > 0.1*abs(stable_gradients[0, 1])
assert rate_stable < 0


# ---- full real-time Ehrenfest dynamics on a ring ----
ring_sites, ring_d, ring_mass, ring_K = 360, 2, 200.0, 0.03
time_step, steps = 1.25, 1280
ring_omega = np.sqrt(ring_K/ring_mass)


def ehrenfest(n_right, n_left):
    """Fill ring states -n_right..n_left, kick atom 1, return both paths."""
    fermi = 2*np.pi/ring_sites
    k_r, k_l = (n_right + 0.5)*fermi, (n_left + 0.5)*fermi
    occupied = np.arange(-n_right, n_left + 1)
    sites = np.arange(ring_sites)
    psi = np.exp(1j*fermi*np.outer(occupied, sites))/np.sqrt(ring_sites)
    band = -2*t*np.cos(fermi*sites)
    free_phase = np.exp(-1j*band*time_step)
    local_ops = force_operators(ring_d)
    region = slice(9, 9 + ring_d + 3)
    bare_K = ring_K + predicted_gradients(ring_d, k_r, k_l)[0, 0]
    x, v = np.zeros(2), np.array([1e-3*ring_omega, 0.0])
    start = np.concatenate([x, v])
    path = np.empty((steps, 2))
    for n in range(steps):
        path[n] = x
        val, vec = np.linalg.eigh(np.tensordot(x, local_ops, axes=1))
        half_kick = (vec*np.exp(-0.5j*time_step*val)) @ vec.T
        block = psi[:, region] @ half_kick
        bond = np.sum(block[:, :-1]*block[:, 1:].conj(), axis=0).real
        electronic = -4*alpha*np.array([bond[0] - bond[1],
                                        bond[ring_d] - bond[ring_d+1]])
        psi[:, region] = block @ half_kick
        psi = ifft(fft(psi, axis=1)*free_phase, axis=1)
        v = v + time_step*(electronic - bare_K*x)/ring_mass
        x = x + time_step*v
    lam, modes = np.linalg.eig(
        linear_motion(ring_d, k_r, k_l, ring_mass, ring_K))
    weights = np.linalg.solve(modes, start.astype(complex))
    times = time_step*np.arange(steps)
    model = ((np.exp(np.outer(times, lam))*weights) @ modes.T).real[:, :2]
    return path, model


def amplitude_ratio(path):
    velocity = np.gradient(path, time_step, axis=0)
    size = np.sqrt(np.sum(path**2 + (velocity/ring_omega)**2, axis=1))
    return size[-2]/size[1]


# The linear equations drop terms of order (frequency * transit time)^2,
# which accumulate over the run, and the ring run has numerical errors of
# its own; the tolerance allows for both.
path_bias, model_bias = ehrenfest(44, 89)
path_rest, model_rest = ehrenfest(66, 66)
error_bias = np.max(abs(path_bias - model_bias))/np.max(abs(model_bias))
error_rest = np.max(abs(path_rest - model_rest))/np.max(abs(model_rest))
assert error_bias < 0.08 and error_rest < 0.08
ratio_bias, ratio_rest = amplitude_ratio(path_bias), amplitude_ratio(path_rest)
assert ratio_bias > 1.5 and ratio_rest < 0.95

# ---- numbers for the text ----
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
time_fs = const.physical_constants["atomic unit of time"][0]*1e15
current_ua = const.physical_constants["atomic unit of current"][0]*1e6
period = 2*np.pi/omega
print(f"hopping t = {t} Eh; alpha = {alpha} Eh/a0; spacing d = {d} sites")
print(f"mass = {mass:.0f} me; Omega = {omega} Eh; K = {K:.4f} Eh/a0^2")
print(f"vibrational quantum = {omega*hartree_ev*1e3:.2f} meV")
print(f"vibrational period = {period*time_fs:.1f} fs")
print(f"bias energy = {bias} Eh = {bias*hartree_ev:.3f} eV")
print(f"current = {bias/np.pi*current_ua:.1f} microampere")
print(f"node wavenumber = {k_node:.5f} rad/site; energy = {e_node:.5f} Eh")
print(f"kL = {kL:.5f}, kR = {kR:.5f} rad/site")
print(f"I(kL) = {friedel(kL, d):.6f} Eh; I(kR) = {friedel(kR, d):.6f} Eh")
print(f"eta0 = {eta0:.6f} hbar/a0^2")
print(f"dF1/dx2 formula = {-2*eta0*friedel(kL, d):.4e} Eh/a0^2")
print(f"dF1/dx2 finite difference = {numerical[0, 1]:.4e} Eh/a0^2")
print(f"dF2/dx1 formula = {-2*eta0*friedel(kR, d):.4e} Eh/a0^2")
print(f"dF2/dx1 finite difference = {numerical[1, 0]:.4e} Eh/a0^2")
print(f"curl dF2/dx1 - dF1/dx2 = {curl:.4e} Eh/a0^2")
print(f"friction 12 = {friction[0, 1]:.5f}, 21 = {friction[1, 0]:.5f} hbar/a0^2")
print(f"orbit radius = {radius} a0; wind work per orbit = {work:.4e} Eh")
print(f"curl times area = {curl*np.pi*radius**2:.4e} Eh")
print(f"friction loss per orbit = {friction_loss:.4e} Eh")
print(f"stored energy on orbit = {K*radius**2:.4e} Eh")
print(f"growth rate, eigenvalue = {rate:.4e} Eh/hbar")
print(f"growth rate, formula = {rate_formula:.4e} Eh/hbar")
print(f"amplitude e-folding time = {time_fs/rate:.0f} fs")
print(f"energy factor per cycle = {np.exp(2*rate*period):.4f}")
print(f"lag of atom 2 behind atom 1 = {lag:.2f} degrees")
print(f"largest stiffness difference K1-K2, no friction = {2*root:.4e} Eh/a0^2")
print(f"same limit as frequency difference/Omega = {root/K:.4f}")
print(f"threshold bias energy = {threshold:.6f} Eh = {threshold*hartree_ev*1e3:.2f} meV")
print(f"threshold bias energy / vibrational quantum = {threshold/omega:.4f}")
print(f"stable case: bias energy = {bias_stable} Eh; mean level = {e_stable:.5f} Eh")
print(f"stable case: dF1/dx2 = {stable_gradients[0, 1]:.4e} Eh/a0^2")
print(f"stable case: dF2/dx1 = {stable_gradients[1, 0]:.4e} Eh/a0^2")
print(f"stable case: curl = {curl_stable:.4e} Eh/a0^2")
print(f"stable case: largest growth rate = {rate_stable:.4e} Eh/hbar")
print(f"disordered chain: minus the curl, by difference = {curl_difference:.4e} Eh/a0^2")
print(f"disordered chain: minus the curl, by trace = {curl_trace:.4e} Eh/a0^2")
print(f"ring: {ring_sites} sites, d = {ring_d}, mass = {ring_mass:.0f} me")
print(f"ring: K = {ring_K} Eh/a0^2; Omega = {ring_omega:.5f} Eh")
print(f"ring: duration = {steps*time_step:.0f} hbar/Eh")
print(f"ring with current: kL = 89.5, kR = 44.5 degrees/site")
print(f"ring with current: final/initial amplitude = {ratio_bias:.3f}")
print(f"linear equations: final/initial amplitude = {amplitude_ratio(model_bias):.3f}")
print(f"ring with current: largest path deviation = {100*error_bias:.2f} percent")
print(f"ring without current: kL = kR = 66.5 degrees/site")
print(f"ring without current: final/initial amplitude = {ratio_rest:.3f}")
print(f"linear equations: final/initial amplitude = {amplitude_ratio(model_rest):.3f}")
print(f"ring without current: largest path deviation = {100*error_rest:.2f} percent")
print("all assertions hold")
```

Running it gives:

```
hopping t = 0.1 Eh; alpha = 0.02 Eh/a0; spacing d = 10 sites
mass = 20000 me; Omega = 0.001 Eh; K = 0.0200 Eh/a0^2
vibrational quantum = 27.21 meV
vibrational period = 152.0 fs
bias energy = 0.02 Eh = 0.544 eV
current = 42.2 microampere
node wavenumber = 1.01948 rad/site; energy = -0.10476 Eh
kL = 1.07719, kR = 0.95965 rad/site
I(kL) = 0.008062 Eh; I(kR) = -0.007634 Eh
eta0 = 0.050930 hbar/a0^2
dF1/dx2 formula = -8.2120e-04 Eh/a0^2
dF1/dx2 finite difference = -8.2119e-04 Eh/a0^2
dF2/dx1 formula = 7.7761e-04 Eh/a0^2
dF2/dx1 finite difference = 7.7761e-04 Eh/a0^2
curl dF2/dx1 - dF1/dx2 = 1.5988e-03 Eh/a0^2
friction 12 = -0.04592, 21 = 0.04796 hbar/a0^2
orbit radius = 0.05 a0; wind work per orbit = 1.2555e-05 Eh
curl times area = 1.2557e-05 Eh
friction loss per orbit = 8.0000e-07 Eh
stored energy on orbit = 5.0000e-05 Eh
growth rate, eigenvalue = 1.8702e-05 Eh/hbar
growth rate, formula = 1.8704e-05 Eh/hbar
amplitude e-folding time = 1293 fs
energy factor per cycle = 1.2649
lag of atom 2 behind atom 1 = 90.16 degrees
largest stiffness difference K1-K2, no friction = 1.5982e-03 Eh/a0^2
same limit as frequency difference/Omega = 0.0400
threshold bias energy = 0.001001 Eh = 27.23 meV
threshold bias energy / vibrational quantum = 1.0005
stable case: bias energy = 0.005 Eh; mean level = -0.09799 Eh
stable case: dF1/dx2 = -7.8625e-04 Eh/a0^2
stable case: dF2/dx1 = -4.2016e-04 Eh/a0^2
stable case: curl = 3.6609e-04 Eh/a0^2
stable case: largest growth rate = -4.7998e-07 Eh/hbar
disordered chain: minus the curl, by difference = -9.3558e-04 Eh/a0^2
disordered chain: minus the curl, by trace = -9.3560e-04 Eh/a0^2
ring: 360 sites, d = 2, mass = 200 me
ring: K = 0.03 Eh/a0^2; Omega = 0.01225 Eh
ring: duration = 1600 hbar/Eh
ring with current: kL = 89.5, kR = 44.5 degrees/site
ring with current: final/initial amplitude = 2.333
linear equations: final/initial amplitude = 2.374
ring with current: largest path deviation = 2.39 percent
ring without current: kL = kR = 66.5 degrees/site
ring without current: final/initial amplitude = 0.812
linear equations: final/initial amplitude = 0.812
ring without current: largest path deviation = 1.41 percent
all assertions hold
```
